**Solution key: electric polarisation from spin-dependent p-d hybridisation, applied to Ba₂CoGe₂O₇ in a rotating in-plane field**

**Premises and conventions**

1. The spin of a metal ion is a classical, dimensionless vector **S** of fixed length S. It is drawn parallel to the magnetic moment.
2. The unit vector **e**_l points from the metal to ligand l. All ligands of a site are equivalent.
3. Charge moves along the bond. Bond l therefore carries a dipole f_l **e**_l, where f_l depends on **S** and **e**_l alone and is expanded to second order in **S**.
4. Dipoles point from negative to positive charge, and the dipoles of different bonds add. The site dipole is **p**, and the polarisation **P** is the dipole per volume.

**Part (a). Form of the bond dipole**

A joint rotation of spin and lattice leaves the scalar f unchanged. A rotation-invariant function of two vectors depends on their scalar products alone, here S² and **S**·**e**_l, since **e**_l has unit length. To second order,

f_l = c₀ + c₁ (**S**·**e**_l) + c₂ S² + A (**S**·**e**_l)².

Time reversal sends **S** to −**S** and leaves charge displacements unchanged, so c₁ = 0. The terms c₀ and c₂S² do not depend on the spin direction. The directional part is

f_l = A (**S**·**e**_l)².

The coefficient A has the unit of a dipole moment. Without spin-orbit coupling the spin could be rotated alone at no change in the charge, which requires A = 0. The effect thus needs spin-orbit coupling.

**Part (b). A bond model with non-zero A**

Take one bond along z and describe it by holes of charge +q, with q the elementary charge. The metal d orbitals are labelled by m, the angular momentum along the bond.

- The pair m = ±1 lies at energy 0 and holds one hole in each orbital.
- The empty orbital m = 0 lies at Δ > 0, and the empty ligand pσ orbital at E > 0.
- Axial symmetry lets pσ couple to m = 0 alone, with amplitude t. Let ΔE > t², so that both mixed levels lie above the pair.
- The orbitals m = ±2 are empty of holes and lie above the pair.

The spin-orbit term is λ**L**·**S**. It links m = ±1 to m = 0 by an element V with

|V|² = (λ²/4)·6·(S_x² + S_y²) = (3/2) λ² [S² − (**S**·**e**)²],

because ⟨0|L₋|1⟩ = ⟨0|L₊|−1⟩ = √6.

To first order in λ, a hole from the pair acquires amplitudes a₀ on m = 0 and a_p on pσ, which obey

Δ a₀ + t a_p = −V,  t a₀ + E a_p = 0.

The second equation gives a₀ = −E a_p/t. Inserted into the first, it yields a_p = tV/(ΔE − t²). The orbitals m = ±2 do not couple to pσ and do not alter this order. Summing |a_p|² over the two holes gives the number of holes moved to the ligand:

n = 3 λ²t²/(ΔE − t²)² · [S² − (**S**·**e**)²].

With bond length d the dipole is q d n **e**. Comparison with part (a) gives, for this model,

A = −3 q d λ²t²/(ΔE − t²)².

This is non-zero and vanishes with λ. The symmetry argument itself leaves the sign of A free, so A is kept as a parameter below.

**Part (c). Sum over a site**

The spin-dependent site dipole is

**p** = A Σ_l (**S**·**e**_l)² **e**_l.

*Centrosymmetric site.* Each ligand at **e** has an equivalent partner at −**e**. The square is the same for both and the vector factor changes sign, so each pair cancels and **p** = 0.

*Regular tetrahedron.* Choose

**e**₁ = (1, 1, 1)/√3, **e**₂ = (1, −1, −1)/√3,
**e**₃ = (−1, 1, −1)/√3, **e**₄ = (−1, −1, 1)/√3.

These vectors sum to zero, so the terms c₀ and c₂S² drop out of the site dipole. For the x component,

p_x = (A/(3√3)) [(S_x+S_y+S_z)² + (S_x−S_y−S_z)² − (−S_x+S_y−S_z)² − (−S_x−S_y+S_z)²].

The first two squares add to 2S_x² + 2(S_y+S_z)², and the last two to 2S_x² + 2(S_y−S_z)². Their difference is 2³ S_yS_z, and 3√3 = (√3)³, so p_x = A (2/√3)³ S_yS_z. Cyclic permutation of x, y, z maps the set of four ligands onto itself and supplies the other components:

**p** = A (2/√3)³ (S_yS_z, S_zS_x, S_xS_y).

**Part (d). In-plane spin and rotated tetrahedron**

Let **S** = S(cos φₛ, sin φₛ, 0). Since S_z = 0, the x and y components of **p** vanish, and

p_z = A (2/√3)³ S² sin φₛ cos φₛ = (4AS²/(3√3)) sin 2φₛ.

Now turn the tetrahedron by an angle κₛ about z, so that **e**_l becomes R**e**_l. Because **S**·(R**e**_l) = (R⁻¹**S**)·**e**_l, the squares are those of an unrotated tetrahedron with the spin at φₛ − κₛ. The rotation leaves z components unchanged. Hence

p_z = (4AS²/(3√3)) sin 2(φₛ − κₛ).

**Part (e). Two sublattices in a rotating field**

Ba₂CoGe₂O₇ is represented by a model with equal numbers of Co sites A and B in regular oxygen tetrahedra, rotated by +κ and −κ about c. The axes x, y, z run along a, b, c. The spins are assumed to stay in the ab plane, without anisotropy inside it. The field **B** makes the angle φ with a.

The energy of a sublattice pair, with effective exchange J > 0, is

U = J **S**_A·**S**_B − gμ_B **B**·(**S**_A + **S**_B).

With **M** = **S**_A + **S**_B one has **S**_A·**S**_B = M²/2 − S², so

U = JM²/2 − JS² − gμ_B **B**·**M**.

For a given length M the minimum has **M** parallel to **B**. Minimising over M then gives M = gμ_B B/J, up to the largest possible value 2S. Two in-plane vectors of equal length whose sum lies along **B** are mirror images about **B**. The spins therefore stand at φ + θ on A and φ − θ on B, with

cos θ = gμ_B B/(2JS) for B < 2JS/(gμ_B), and θ = 0 at higher fields.

Both signs of θ have the same energy, and |θ| does not depend on φ. Along one sign of θ, with v the volume per Co site,

P_z = (1/(2v)) (4AS²/(3√3)) [sin 2(φ + θ − κ) + sin 2(φ − θ + κ)].

The sum of sines equals 2 sin 2φ cos 2(θ − κ), so

**P_z = (4AS²/(3√3 v)) cos 2(θ − κ) sin 2φ.**

A field of fixed strength that turns once about c thus produces two full periods of P_z. In the aligned state, θ = 0, the tetrahedral rotation multiplies the amplitude by cos 2κ. As B tends to zero, |θ| tends to π/2 and the factor tends to −cos 2κ. For 0 < κ < π/4 the amplitude therefore changes sign between weak field and alignment.

**Part (f). Numerical illustration**

Take the aligned state, θ = 0, with these assumed model parameters: κ = 20°, S = 1.5, A = qℓ with ℓ = 0.001 Å, and v = 200 Å³. The field stands at φ = 30°.

The single-site amplitude is

4AS²/(3√3) = 2.78 × 10⁻³² C m.

The two site dipoles are

- site A: p_z = p₀ sin 2(φ − κ) = 9.49 × 10⁻³³ C m,
- site B: p_z = p₀ sin 2(φ + κ) = 2.73 × 10⁻³² C m,

where p₀ is the single-site amplitude. Their sum divided by 2v gives

P_z = 9.21 × 10⁻⁵ C/m².

The closed formula gives the same value: the factor cos 2κ is 0.766, the amplitude is 1.06 × 10⁻⁴ C/m², and sin 2φ is 0.866. The maximum is reached at φ = π/4, with the field along [110]. Turning the field by a further π/2 from any angle reverses P_z.